The TPP-2M electron path in SiO2 and a rounding trap

**The problem**

An SiO2 film on silicon is examined by photoelectron spectroscopy. Al Kα light ejects Si 2p electrons from the oxide with a kinetic energy E = 1384 eV. The oxide has density ρ = 2.2 g/cm³ and band gap E_g = 9 eV.

(a) Find the inelastic mean free path λ of these electrons from the TPP-2M formula.

(b) A film 4.0 nm thick covers an emitter and is viewed along the surface normal. What fraction of the emitter's signal gets through, and how far can a thickness derived from λ be trusted?

The inelastic mean free path is the average path length between two energy-losing collisions. TPP-2M is an empirical formula for it, meant for energies of about 50 to 2000 eV:

λ = E/(E_p² S)

S = β ln(γE) − C/E + D/E²

β = −0.10 + 0.944/√(E_p² + E_g²) + 0.069 ρ^0.1

γ = 0.191/√ρ

C = 1.97 − 0.91 U

D = 53.4 − 20.8 U

U = N_v ρ/M

E_p = 28.8 √U

Here E, E_p and E_g are numbers in eV, ρ is in g/cm³, the molar mass M is in g/mol, and λ comes out in Å. N_v is the number of valence electrons per formula unit. The numerical coefficients come from a fit, so they are given here and not derived.

**A tempting solution**

Silicon brings 4 valence electrons and each oxygen 6, so N_v = 4 + 2·6 = 16. With M = 60.083 g/mol,

U = 16·2.2/60.083 = 0.58586

E_p = 28.8·√0.58586 = 22.044 eV

The constant −0.10 in β is written with two decimals, so it seems reasonable to give β two decimals as well:

β = −0.10 + 0.03965 + 0.07466 ≈ 0.01

The other quantities are γE = 178.22, ln(γE) = 5.1830, C/E = 0.001038 and D/E² = 0.0000215. Then

S = 0.01·5.1830 − 0.001038 + 0.0000215 = 0.0508

λ = 1384/(485.93·0.0508) = 56.1 Å = 5.61 nm

The result has the right order of magnitude, and nothing in it looks alarming.

**Where the fault lies**

The three parts of β nearly cancel. Two positive terms, 0.03965 and 0.07466, add up to 0.11431, and the constant removes 0.10 of that. What remains is

β = 0.01431

Rounding to 0.01 discards 0.00431. That is small beside each of the three terms, but it is 30 % of β itself, and S is almost entirely β ln(γE).

To see how an error δβ travels into λ, hold everything else fixed. S changes by ln(γE) δβ, and λ is proportional to 1/S, so

λ_wrong/λ = S/(S + ln(γE) δβ) = 1/(1 + ln(γE) δβ/S)

The correct S, found below, is 0.07314. With δβ = −0.00431,

ln(γE) δβ/S = −5.1830·0.00431/0.07314 = −0.305

λ_wrong/λ = 1/(1 − 0.305) = 1.44

The tempting answer is therefore 44 % too long relative to the correct evaluation. The same relation tells how many digits are needed. For an error of 1 % in λ,

|δβ| = 0.01·S/ln(γE) = 0.01·0.07314/5.1830 = 0.00014

so β must be carried to at least four decimals. The constant −0.10 has to be read as −0.1000…, a defined coefficient of the fit, and not as a measured quantity known to two decimals. Rounding belongs at the end of the calculation, not in a small difference between larger terms.

**The right evaluation**

First, the plasmon energy can be checked against its physical meaning. A free-electron gas of number density n oscillates with the energy

E_p = ħ√(n e²/(ε₀ m)), n = N_A N_v ρ/M = N_A U

which is proportional to √U, as in the formula. Fundamental constants give 22.056 eV, against 22.044 eV from the rounded prefactor 28.8. The difference is about 0.05 %. The formula's own value is kept, because the fit belongs to it.

The parameters are

E_p² = 485.93 eV²

√(E_p² + E_g²) = √(485.93 + 81) = 23.810 eV

0.944/23.810 = 0.03965

0.069·2.2^0.1 = 0.07466

β = −0.10 + 0.03965 + 0.07466 = 0.01431

γ = 0.191/√2.2 = 0.12877

C = 1.97 − 0.91·0.58586 = 1.4369

D = 53.4 − 20.8·0.58586 = 41.214

The three parts of S follow:

β ln(γE) = 0.01431·5.1830 = 0.07415 (with unrounded β)

C/E = 1.4369/1384 = 0.001038

D/E² = 41.214/1384² = 0.0000215

S = 0.07415 − 0.001038 + 0.0000215 = 0.07314

Finally

E_p² S = 35.540 eV/Å

λ = 1384/35.540 = 38.94 Å = 3.894 nm

The answer to (a) is λ ≈ 3.9 nm. Further digits serve to follow the arithmetic; the accuracy of the fit, roughly 10 % at best, does not support them.

The logarithmic term carries the result. Without C and D the path would be 3.841 nm, 1.4 % shorter. These two terms grow in weight as E falls. At E = 1/γ, about 8 eV, the logarithm is zero and the other two terms are all that is left of S; that energy lies far below the range of the formula.

**How λ responds to its inputs**

Taking the logarithm of the formula turns products into sums:

ln λ = ln E − ln E_p² − ln S

*Energy.* Only the first and last terms depend on E. Differentiating S gives

dS/dE = β/E + C/E² − 2D/E³

Multiplication by E/S gives the logarithmic slope of S, so that

d ln λ/d ln E = 1 − (β + C/E − 2D/E²)/S

= 1 − (0.01431 + 0.00104 − 0.00004)/0.07314 = 0.791

Near 1384 eV the path thus grows roughly as E^0.79. If only the logarithmic term is kept, the slope is 1 − 1/ln(γE), which approaches 1 slowly as E rises. A fast electron spends less time near each scatterer, which gives the factor E; the logarithm reflects the widening range of momentum transfers open to it, almost entirely because the smallest allowed transfer, about W/v for an energy loss W and speed v, falls as the speed rises.

*Band gap.* At fixed density the gap enters through β alone:

dβ/dE_g = −0.944 E_g/(E_p² + E_g²)^(3/2)

Since d ln λ = −ln(γE) dβ/S, the two minus signs cancel:

d ln λ/dE_g = 0.944 E_g ln(γE)/[S (E_p² + E_g²)^(3/2)]

With 23.810³ = 13498 this is 0.0446 per eV. An uncertainty of 1 eV in the gap shifts λ by 4.5 %, or 0.17 nm.

*Density.* Hold the composition and the gap fixed. Then U and E_p² are both proportional to ρ, and −ln E_p² contributes −1 to the slope. The pieces of ρ dS/dρ are:

from the gap term of β: −½·0.944 E_p²/(E_p² + E_g²)^(3/2), times ln(γE)

from the density term of β: 0.1·0.069 ρ^0.1, times ln(γE)

from γ, which varies as ρ^(−1/2): −β/2

from −C/E: +0.91 U/E

from D/E²: −20.8 U/E²

The first two brackets are −0.01699 and +0.00747, together −0.00952. Multiplied by 5.1830 they give −0.0494. Adding −0.0072 and +0.0004, with a negligible last piece, gives ρ dS/dρ = −0.05614 when the unrounded terms are summed. Therefore

d ln λ/d ln ρ = −1 + 0.05614/0.07314 = −0.232

A film 10 % denser has a path about 2 % shorter. The weak response is again a cancellation: more electrons per volume shorten the path, but S falls, mainly because β does, and this returns about three quarters of the change. Central differences of the full formula confirm all three slopes to within 10⁻⁶.

**Does the formula agree with a physical model?**

A fit can be evaluated correctly and still be physically wrong, so an independent estimate is useful. Write e² for the squared charge divided by 4πε₀, and v_q = 4πe²/q² for the Coulomb interaction at wave number q. In first Born approximation an electron of speed v gives the medium momentum ħq and energy W. The golden rule contains the density fluctuations of the medium, and at zero temperature these are related to its dielectric function by

Σ_n |⟨n|ρ_q|0⟩|² δ(W − W_n) = V Im[−1/ε(q,W)]/(π v_q)

where V is the volume, ρ_q the density operator of the medium's electrons and W_n its excitation energies. The rate for one q is then

(2π/ħ)(v_q/V)²·V Im[−1/ε]/(π v_q) = (2/ħ)(v_q/V) Im[−1/ε]

The sum over q becomes V∫d³q/(2π)³, with d³q = 2πq² dq d(cos θ). Energy conservation, W = ħvq cos θ − ħ²q²/2m, gives d(cos θ) = dW/(ħvq) at fixed q. The total rate is

Γ = (2/ħ)·(2π·4πe²/8π³)·(1/ħv) ∫(dq/q)∫dW Im[−1/ε]

= (2e²/(πħ²v)) ∫(dq/q)∫dW Im[−1/ε]

Dividing by v gives collisions per length. With v² = 2E/m and the Bohr radius a₀ = ħ²/(me²),

1/λ = (1/(πa₀E)) ∫(dq/q)∫dW Im[−1/ε(q,W)]

Now let all loss strength at each q sit in one pole of energy W_q:

Im[−1/ε] = (π/2)(E_p²/W_q) δ(W − W_q)

The prefactor is fixed by the f-sum rule, ∫W Im[−1/ε] dW = πE_p²/2. Inserting the pole gives

1/λ = (E_p²/(2a₀E)) ∫dq/(q W_q)

For the pole energy take, with ε_q = ħ²q²/2m,

W_q² = E_L² + (12/5) E_F ε_q + ε_q²

E_L is the pole energy at q = 0 and E_F the Fermi energy of a free-electron gas of the same valence density. The middle term is the leading plasmon dispersion 3⟨v_x²⟩ħ²q², with ⟨v_x²⟩ = v_F²/5 and v_F² = 2E_F/m. The last term makes the ratio of W_q to the recoil energy ε_q of a free electron approach 1 at large q; the difference tends to (6/5)E_F, about 14 eV for aluminium, which is a flaw of this simple form. The integral covers those q for which W_q ≤ ħvq − ε_q, the largest loss that energy conservation permits.

Fcc aluminium suits this model, since its three valence electrons per atom are nearly free. With ρ = 2.70 g/cm³, E_g = 0 and E_L = E_p = 15.79 eV from fundamental constants, the two routes give

at 500 eV: TPP-2M 1.403 nm, pole model 1.384 nm

at 1384 eV: TPP-2M 3.057 nm, pole model 3.146 nm

at 2000 eV: TPP-2M 4.109 nm, pole model 4.274 nm

The pole model differs from the fit by −1 %, +3 % and +4 %, without any adjusted parameter. These differences depend on the form chosen for W_q: the full free-electron (Lindhard) loss function in place of the single pole gives 1.33, 3.04 and 4.14 nm, that is about −5 %, −1 % and +1 %. Both versions leave out losses to the aluminium core electrons. A rough estimate of these, from the time-dependent Hartree-Fock spectrum of a free Al³⁺ ion with each excitation treated as a pole, brings the pole model to 10 to 14 % below TPP-2M at all three energies. The close agreement for valence losses alone is therefore partly accidental, and the comparison is good to 10 to 15 %.

For SiO2 the agreement is much poorer. Placing the pole at √(E_p² + E_g²) = 23.82 eV, with E_p from constants, gives λ = 2.63 nm, about one third shorter than TPP-2M. Raising E_L raises W_q at every q, which reduces the integrand and narrows the allowed range, so λ grows. A pole at 33.9 eV would reproduce the TPP-2M path. Much of the gap comes from the placing of the pole. A second sum rule, ∫Im[−1/ε] dW/W = (π/2)(1 − 1/ε∞), requires E_p²/E_L² = 1 − 1/ε∞ for a single pole. The pole at 23.82 eV implies ε∞ ≈ 7, whereas silica has about 2.13; that value puts the pole at 30.3 eV and gives λ = 3.43 nm. Broadening this pole into a Drude line 10 to 30 eV wide lengthens the path, and losses to the silicon and oxygen cores shorten it by about 5 %; together such models span about 3.3 to 4.5 nm, the upper end depending on how the line is carried to finite q. The aluminium comparison supports the form and scale of the formula at the level of 10 to 15 %, while the number for SiO2 is bracketed by these models but rests on the fit.

The density slopes show the same limitation. At fixed gap the pole model gives d ln λ/d ln ρ = −0.469, twice the TPP-2M value of −0.232. Both say that a denser oxide has a shorter path, but the size of the effect is uncertain by at least a factor of two: with the pole at 33.9 eV the model slope lies between −0.39 (pole proportional to E_p) and −0.95 (pole held fixed). A fit made across many materials need not follow the compression of one of them accurately.

**From the path to the film thickness**

If electrons travelled in straight lines and any inelastic collision removed them from the peak, the fraction transmitted along the normal would be

T = exp(−d/λ) = exp(−4.0/3.894) = 0.358

This is the straight-line answer to (b). Inverting it, d = −λ ln T, shows that a relative error in λ passes unchanged into the thickness. With the faulty 5.61 nm, the same T would be read as a film of 5.61·4.0/3.894 = 5.76 nm.

Electrons are also deflected by atoms without appreciable energy loss. To size this effect, let each atom of nuclear charge Z act through a screened potential −Ze² exp(−r/a)/r, with the Thomas-Fermi radius a = 0.8853 a₀ Z^(−1/3). The Born amplitude is

f = 2mZe²/[ħ²(q² + 1/a²)]

For elastic scattering q² = 2k²(1 − cos θ), where ħ²k² = 2mE. Substitution gives

dσ/dΩ = f² = (Ze²/2E)²/(1 − cos θ + 2η)², η = 1/(4k²a²)

Treating silicon and oxygen as independent atoms, the elastic mean free path is 2.58 nm, shorter than λ. Most deflections are small, however. Weighting each collision by 1 − cos θ gives the transport mean free path λ_tr = 25.8 nm, the distance over which the direction is substantially lost. The Born approximation is rough at this energy: exact partial waves for the same potential give 3.9 nm and 29 nm, and partial waves for Hartree-Fock free atoms give 2.4 nm and 31 nm.

The transmitted signal was computed by random sampling of electron paths. It is efficient to start them at the detector and follow them inward: the elastic cross section depends only on the angle between the two directions, so a path and its reverse have equal weight. Each element of path is weighted by exp(−s/λ), where s is the length travelled so far. For a thick emitter that emits uniformly and isotropically, the weighted path length below depth d, divided by the total, is the transmitted fraction; the total stands for the same emitter without the film. The material below the film is given the same scattering properties as the film. An effective attenuation length L is defined by

T = exp(−d/L)

For d = 4.0 nm the result is L = 3.498 nm, with a statistical uncertainty of 0.002 nm, and T = 0.319 in place of 0.358. The statistical uncertainty does not include the error of the simple Born cross sections. Partial-wave cross sections for Hartree-Fock atoms give L = 3.56 nm and T = 0.325, so the result to keep, for a thick and isotropic emitter, is L ≈ 3.5 to 3.6 nm; the Born value is used below. L is 10 % shorter than λ, because deflected electrons travel a longer way through the film or miss the detector. It lies above the value

λλ_tr/(λ + λ_tr) = 3.384 nm

which would follow if collisions at the transport rate simply removed electrons from the beam. This is not a general bound, because L depends on the film thickness: in the same model it is 3.74 nm for d = 0.5 nm, but 3.28 nm for d = 10 nm and 3.11 nm for d = 20 nm, below this value. The check's output labels it "lower bound for L"; that label should be read for this case only.

An observer who measures T = 0.319 and inserts λ obtains

d = λ·(4.0/L) = 3.894·4.0/3.498 = 4.45 nm

an overestimate of 0.45 nm, or 11 % of the true thickness in this model (0.37 nm, or 9 %, with the partial-wave cross sections). For a thickness measurement the attenuation length belongs in the exponential, evaluated for the depth and emission angle in use. The value found here holds for a thick, isotropic emitter under a 4 nm film at normal emission. An emitting layer only 0.4 nm thick gives L ≈ 3.9 nm and T ≈ 0.36 in the same model, close to the straight-line answer. For the thick emitter at an emission angle θ, with T = exp(−d/(L cos θ)), the same model gives L = 3.43 nm at 45° but 4.2 nm at 70°, longer than λ, so at grazing emission the error in the thickness changes sign.

**How close this is to a real oxide**

A density of about 2.2 g/cm³ and a gap of about 9 eV are typical rough values for amorphous SiO2, and films of a few nanometres are well suited to this method, since their thickness is comparable with λ. The two largest sized uncertainties are the fit itself and elastic scattering. The figure of roughly 10 % for the fit is an average over materials and may be exceeded here: because β is small, an error of +0.001 or −0.001 in it shifts λ by −6.6 % or +7.6 % for SiO2, against −2.7 % or +2.9 % for aluminium. For a thick, isotropic emitter under 4 nm at normal emission, elastic scattering lowers the effective length by 9 to 10 %; in the Born model the reduction runs from 5 % at 1 nm to 14 % at 8 nm. The second can be corrected by using an L evaluated for the emitter and geometry in use; the first remains.

Two smaller effects can be set aside. Replacing E by mv²/2 with the relativistic speed, both in the prefactor and in the logarithm, changes λ by −0.33 %. Measuring the energy from a zero one band gap higher lowers E by 9 eV and changes λ by −0.51 %, in accord with 0.791·9/1384. Giving the material below the film the scattering properties of silicon leaves L unchanged within 0.01 nm in the Born model. Anisotropic photoemission matters more: with a dipole asymmetry parameter of 1 and unpolarised X-rays, L is 3.69, 3.50 and 3.42 nm for X-rays arriving at 30°, 54.7° and 75° from the normal. Losses at the surface are left out and have not been sized.

The intermediate values of the TPP-2M evaluation, the single-pole paths and the Born result for a 4 nm film at normal emission can be compared with the numerical output that follows; the other values quoted are not listed there.

Values computed for the example and the checks

```
kinetic energy E = 1384 eV
density = 2.2 g/cm3, band gap = 9.0 eV
valence electrons = 16, molar mass = 60.083 g/mol
U = 0.58586 mol/cm3
plasmon energy, 28.8 sqrt(U) = 22.044 eV
plasmon energy from constants = 22.056 eV
Ep^2 = 485.93 eV^2
sqrt(Ep^2+Eg^2) = 23.810 eV
gap term of beta = 0.03965 1/(eV A)
density term of beta = 0.07466 1/(eV A)
beta = 0.01431 1/(eV A)
gamma = 0.12877 1/eV
C = 1.4369 1/A, D = 41.214 eV/A
gamma E = 178.22, ln(gamma E) = 5.1830
beta ln(gamma E) = 0.07415 1/(eV A)
C/E = 0.001038 1/(eV A)
D/E^2 = 0.0000215 1/(eV A)
S = 0.07314 1/(eV A)
Ep^2 S = 35.540 eV/A
IMFP = 38.94 A = 3.894 nm
IMFP with C and D dropped = 3.841 nm
IMFP with beta rounded to 0.01 = 5.61 nm
d ln IMFP / d ln E = 0.791
d ln IMFP / d Eg = 4.46 % per eV
d ln IMFP / d ln rho, TPP-2M = -0.232
d ln IMFP / d ln rho, pole model = -0.469
Al plasmon energy from constants = 15.79 eV
Al 500 eV: TPP-2M 1.403 nm, pole 1.384 nm
Al 1384 eV: TPP-2M 3.057 nm, pole 3.146 nm
Al 2000 eV: TPP-2M 4.109 nm, pole 4.274 nm
SiO2 pole at 23.82 eV gives IMFP = 2.63 nm
SiO2 pole energy that reproduces TPP-2M = 33.9 eV
relativistic change of IMFP = -0.33 %
change for E lowered by one gap = -0.51 %
elastic mean free path = 2.58 nm
transport mean free path = 25.8 nm
film thickness = 4.0 nm
straight-line transmission = 0.3580
transmission with elastic scattering = 0.3187
lower bound for L = 3.384 nm
attenuation length L = 3.498 +- 0.002 nm
L/IMFP - 1 = -10.2 %
thickness inferred with IMFP = 4.45 nm
```
